**Skewness of a two-level telegraph current and its corrections**

For a stationary, noiseless current with two levels, the program tests the skewness $\gamma=(1-2p)/\sqrt{p(1-p)}$, where $p$ is the probability of the high current. It asserts this law for several level pairs and occupations, for sampled records with three dwell-time distributions, and for a trap with a hidden state. An eight-state master equation for three independent traps confirms that step amplitudes enter as well as occupations: with the same occupations, two sets of steps give 0.864 and −0.251. Further assertions cover Gaussian noise, a one-pole filter and the scatter between finite records. In the transistor example $p=0.2$ and the ideal skewness is 1.5. Background noise of 8 nA rms lowers it to 1.30, and a second trap with a 25 nA step, taken without noise, lowers it to 1.10. The simulated scatter for 20 s records is 0.042, against a predicted 0.040.

## Numerical verification

```python
# RESULT UNDER TEST: a stationary current with just two levels has skewness
#     (1 - 2 p) / sqrt(p (1 - p)),   p = probability of the HIGH current,
# whatever the levels, switching speed and dwell-time distributions.
# Several independent traps, noise and filtering need further parameters.
# Symbols: step = high minus low current; tau_high, tau_low = mean dwells;
# tau_relax = 1/(1/tau_high + 1/tau_low). Internal units are SI.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

rng = np.random.default_rng(2718)


def skew_law(p):
    return (1 - 2 * p) / np.sqrt(p * (1 - p))


def distribution_stats(levels, probabilities):
    """Mean, variance, skewness and full kurtosis from their definitions."""
    levels = np.asarray(levels, float)
    probabilities = np.asarray(probabilities, float)
    mean = np.sum(probabilities * levels)
    dev = levels - mean
    var = np.sum(probabilities * dev**2)
    third = np.sum(probabilities * dev**3)
    fourth = np.sum(probabilities * dev**4)
    return mean, var, third / var**1.5, fourth / var**2


def stationary(generator):
    """Solve generator @ P = 0 with sum(P) = 1 (columns are source states)."""
    size = len(generator)
    matrix = np.vstack([generator, np.ones(size)])
    rhs = np.r_[np.zeros(size), 1.0]
    return np.linalg.lstsq(matrix, rhs, rcond=None)[0]


def two_state_generator(mean_high, mean_low):
    """State order: low, high."""
    up, down = 1 / mean_low, 1 / mean_high
    return np.array([[-up, down], [up, -down]])


def multitrap_skew(steps, occupations):
    steps, occupations = np.array(steps), np.array(occupations)
    variances = occupations * (1 - occupations)
    third = np.sum(steps**3 * variances * (1 - 2 * occupations))
    return third / np.sum(steps**2 * variances)**1.5


def noise_factor(noise_variance, signal_variance):
    return (1 + noise_variance / signal_variance)**-1.5


def filter_factor(n):
    return np.sqrt(1 + n) / (1 + n / 2)


def invert_skew(skewness):
    return 0.5 * (1 - skewness / np.sqrt(4 + skewness**2))


# Example inputs: rough typical values for a small Si/SiO2 transistor
q, kB = const.e, const.k
width, length, oxide = 100e-9, 50e-9, 2e-9
mobility, overdrive, drain_bias = 200e-4, 0.30, 0.05
temperature, hot_temperature = 300.0, 358.0
tau_high, tau_low = 2e-3, 8e-3
noise_rms, cutoff, slow_cutoff, record = 8e-9, 1e4, 100.0, 20.0
second_step, second_high, second_low = 25e-9, 30e-3, 10e-3
doping, intrinsic_density = 1e24, 1e16
leak_density, saturation_velocity = 1e4, 1e5
transverse_mass = 0.19

# Current step from a one-electron threshold shift
eps_ox = 3.9 * const.epsilon_0
cap_area = eps_ox / oxide
gate_cap = cap_area * width * length


def drain_current(gate_overdrive):
    charge_integral = quad(lambda v: cap_area * (gate_overdrive - v),
                           0, drain_bias)[0]
    return mobility * width / length * charge_integral


threshold_shift = q / gate_cap
high_current = drain_current(overdrive)
low_current = drain_current(overdrive - threshold_shift)
step = q * mobility * drain_bias / length**2
assert np.isclose(high_current - low_current, step, rtol=1e-8)

# Basic result, with p taken from the master equation
state_probs = stationary(two_state_generator(tau_high, tau_low))
p = state_probs[1]
mean, variance, skewness, kurtosis = distribution_stats(
    [low_current, high_current], state_probs)
third_moment = skewness * variance**1.5
assert np.isclose(p, tau_high / (tau_high + tau_low), rtol=1e-10)
assert np.isclose(variance, step**2 * p * (1 - p), rtol=1e-7)
assert np.isclose(third_moment, step**3 * p * (1 - p) * (1 - 2 * p),
                  rtol=1e-7)
assert np.isclose(skewness, skew_law(p), rtol=1e-8)
assert np.isclose(skewness, (tau_low - tau_high)
                  / np.sqrt(tau_low * tau_high), rtol=1e-8)
for trial_p in (0.03, 0.2, 0.5, 0.81, 0.97):
    for low, high in ((0.0, 1.0), (-4.0, 7.0), (2.0, 2.3)):
        stats = distribution_stats([low, high], [1 - trial_p, trial_p])
        assert np.isclose(stats[2], skew_law(trial_p), atol=1e-9)
        assert np.isclose(invert_skew(stats[2]), trial_p, atol=1e-9)
        assert np.isclose(stats[3] - stats[2]**2, 1, atol=1e-8)

# Sampled switching records with equal mean dwells but different dwell laws
cycles = 200000
dwell_laws = {
    "exponential": lambda mean_time: rng.exponential(mean_time, cycles),
    "gamma shape 0.5": lambda mean_time: rng.gamma(
        0.5, mean_time / 0.5, cycles),
    "uniform": lambda mean_time: rng.uniform(0, 2 * mean_time, cycles),
}
sampled_skews = {}
for name, draw in dwell_laws.items():
    dwells = np.empty(2 * cycles)
    dwells[0::2], dwells[1::2] = draw(tau_high), draw(tau_low)
    ends = np.cumsum(dwells)
    times = (np.arange(1000000) + 0.5) * ends[-1] / 1000000
    is_high = np.searchsorted(ends, times, side="right") % 2 == 0
    trace = np.where(is_high, high_current, low_current)
    deviation = trace - trace.mean()
    sampled_skews[name] = (np.mean(deviation**3)
                           / np.mean(deviation**2)**1.5)
    # Statistical error is below 0.01 for these record lengths
    assert abs(sampled_skews[name] - skew_law(p)) < 0.04

# Hidden low-current state: only the summed occupations matter
hidden = np.array([[0.0, 3.0, 0.4], [2.0, 0.0, 1.1], [0.7, 0.5, 0.0]])
hidden -= np.diag(hidden.sum(axis=0))
hidden_probs = stationary(hidden)
hidden_stats = distribution_stats([5.0, 2.0, 2.0], hidden_probs)
assert np.isclose(hidden_stats[2], skew_law(hidden_probs[0]), atol=1e-9)

# Three independent traps: full eight-state master equation
trap_times = [(2.0, 8.0), (3.0, 2.0), (1.0, 4.0)]
trap_occupations = [h / (h + l) for h, l in trap_times]
generators = [two_state_generator(*times_pair) for times_pair in trap_times]
joint_generator = np.zeros((8, 8))
for index in range(3):
    term = np.eye(1)
    for position in range(3):
        factor = generators[index] if position == index else np.eye(2)
        term = np.kron(term, factor)
    joint_generator += term
joint_probs = stationary(joint_generator)
states = np.array(list(itertools.product([0, 1], repeat=3)))
joint_skews = []
for trial_steps in ([1.0, 0.4, 0.7], [0.3, 1.5, 0.7]):
    direct = distribution_stats(states @ np.array(trial_steps), joint_probs)
    joint_skews.append(direct[2])
    assert np.isclose(direct[2], multitrap_skew(
        trial_steps, trap_occupations), atol=1e-9)
assert abs(joint_skews[0] - joint_skews[1]) > 0.1
count_probs = np.array([1.0])
for _ in range(9):
    count_probs = np.convolve(count_probs, [1 - p, p])
nine_skew = distribution_stats(np.arange(10), count_probs)[2]
assert np.isclose(nine_skew, skew_law(p) / 3, atol=1e-9)

# Gaussian background: integrate the two-peak current distribution
grid = np.linspace(low_current - 10 * noise_rms,
                   high_current + 10 * noise_rms, 20001)
density = ((1 - p) * np.exp(-0.5 * ((grid - low_current) / noise_rms)**2)
           + p * np.exp(-0.5 * ((grid - high_current) / noise_rms)**2))
noisy_stats = distribution_stats(grid, density / density.sum())
noisy_skew = skewness * noise_factor(noise_rms**2, variance)
assert np.isclose(noisy_stats[2], noisy_skew, rtol=1e-6)
assert noisy_stats[3] - noisy_stats[2]**2 - 1 > 0.01

# One-pole filter: moments from two- and three-time correlations
nodes, weights = np.polynomial.laguerre.laggauss(40)


def filtered_skew(n):
    generator = n * np.array([[-p, 1 - p], [p, -(1 - p)]])
    one_decay = sum(w * expm(generator * x) for x, w in zip(nodes, weights))
    two_decay = 0.5 * sum(w * expm(generator * x / 2)
                          for x, w in zip(nodes, weights))
    centered = np.diag([-p, 1 - p])
    start = centered @ np.array([1 - p, p])
    second = np.ones(2) @ centered @ one_decay @ start
    third = 2 * np.ones(2) @ centered @ two_decay @ centered @ (
        one_decay @ start)
    return third / second**1.5


tau_relax = 1 / (1 / tau_high + 1 / tau_low)
fast_n = 1 / (2 * np.pi * cutoff * tau_relax)
slow_n = 1 / (2 * np.pi * slow_cutoff * tau_relax)
for n in (fast_n, 0.4, slow_n, 2.0):
    assert np.isclose(filtered_skew(n), skewness * filter_factor(n),
                      rtol=1e-7)
assert np.isclose(1 - filter_factor(fast_n), fast_n**2 / 8, rtol=0.03)

# Finite record: scatter of skewness over one thousand records
record_count = 1000
cycle_count = int(1.05 * record_count * record / (tau_high + tau_low))
dwells = np.empty(2 * cycle_count)
dwells[0::2] = rng.exponential(tau_high, cycle_count)
dwells[1::2] = rng.exponential(tau_low, cycle_count)
boundaries = np.r_[0, np.cumsum(dwells)]
dwells[1::2] = 0
high_time = np.r_[0, np.cumsum(dwells)]
edges = np.arange(record_count + 1) * record
assert boundaries[-1] > edges[-1]
fractions = np.diff(np.interp(edges, boundaries, high_time)) / record
record_skews = [distribution_stats([0, 1], [1 - f, f])[2]
                for f in fractions]
record_error = np.sqrt(2 * tau_relax / record) / (2 * p * (1 - p))
record_scatter = np.std(record_skews, ddof=1)
# One thousand records fix a standard deviation to about two per cent
assert abs(record_scatter / record_error - 1) < 0.12
dp = 1e-5
slope = (skew_law(p + dp) - skew_law(p - dp)) / (2 * dp)
assert np.isclose(slope, -0.5 * (p * (1 - p))**-1.5, rtol=1e-6)

# Second trap in the example, from its four current levels
second_p = second_high / (second_high + second_low)
pair_stats = distribution_stats(
    [0, second_step, step, step + second_step],
    [(1 - p) * (1 - second_p), (1 - p) * second_p,
     p * (1 - second_p), p * second_p])
pair_skew = pair_stats[2]
pair_excess = pair_stats[3] - pair_skew**2 - 1
assert np.isclose(pair_skew, multitrap_skew(
    [step, second_step], [p, second_p]), rtol=1e-9)
assert pair_excess > 0.01

# Effective trap energy and occupation at the temperature of use
trap_energy = kB * temperature * np.log(tau_high / tau_low)


def empty_probability(temp):
    filled_weight = np.exp(-trap_energy / (kB * temp))
    return 1 / (1 + filled_weight)


assert np.isclose(empty_probability(temperature), p, rtol=1e-9)
hot_p = empty_probability(hot_temperature)

# Sizes of other neglected device effects
shot_rms = np.sqrt(2 * q * high_current * np.pi / 2 * cutoff)
gate_leak = leak_density * width * length
fermi_potential = kB * temperature / q * np.log(doping / intrinsic_density)
depletion_charge = np.sqrt(4 * 11.7 * const.epsilon_0 * q * doping
                           * fermi_potential)
oxide_field = (cap_area * overdrive + depletion_charge) / eps_ox
sheet_density = cap_area * overdrive / q
state_density = 2 * transverse_mass * const.m_e / (np.pi * const.hbar**2)
degeneracy_ratio = sheet_density / (state_density * kB * temperature)
velocity_ratio = mobility * drain_bias / length / saturation_velocity
large_step_skew = skewness * noise_factor(noise_rms**2, 9 * variance)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Channel width", width * 1e9, "nm")
show("Channel length", length * 1e9, "nm")
show("Oxide thickness", oxide * 1e9, "nm")
show("Mobility", mobility * 1e4, "cm2/Vs")
show("Gate overdrive", overdrive, "V")
show("Drain bias", drain_bias, "V")
show("Temperature", temperature, "K")
show("Mean high-current dwell", tau_high * 1e3, "ms")
show("Mean low-current dwell", tau_low * 1e3, "ms")
show("One-electron threshold shift", threshold_shift * 1e3, "mV")
show("High current", high_current * 1e9, "nA", 6)
show("Low current", low_current * 1e9, "nA", 6)
show("Current step", step * 1e9, "nA")
show("High-current probability p", p)
show("Mean current", mean * 1e9, "nA", 6)
show("Current variance", variance * 1e18, "nA^2")
show("Third central moment", third_moment * 1e27, "nA^3")
show("Ideal skewness", skewness)
show("Full kurtosis", kurtosis)
show("p recovered from skewness", invert_skew(skewness))
for name, value in sampled_skews.items():
    show(f"Sampled skewness, {name} dwells", value, digits=4)
show("Three traps, steps 1.0 0.4 0.7: skewness", joint_skews[0])
show("Same occupations, steps 0.3 1.5 0.7: skewness", joint_skews[1])
show("Nine identical traps: skewness", nine_skew)
show("Background noise, rms", noise_rms * 1e9, "nA")
show("Skewness with background noise", noisy_skew)
show("Apparent p if noise is ignored", invert_skew(noisy_skew))
show("Noisy skewness if step is 3 times larger", large_step_skew)
show("Second-trap current step", second_step * 1e9, "nA")
show("Second-trap high-current probability", second_p)
show("Skewness with second trap, no noise", pair_skew)
show("Apparent p if second trap is ignored", invert_skew(pair_skew))
show("Two-trap kurtosis - skewness^2 - 1", pair_excess)
show("Relaxation time", tau_relax * 1e3, "ms")
show("Fast filter cutoff", cutoff, "Hz")
show("Fast-filter fractional skewness loss", 1 - filter_factor(fast_n))
show("Slow filter cutoff", slow_cutoff, "Hz")
show("Skewness after slow filter", skewness * filter_factor(slow_n))
show("Record duration", record, "s")
show("Predicted standard error of skewness", record_error, digits=4)
show("Simulated standard error of skewness", record_scatter, digits=4)
show("Effective trap energy minus Fermi level", trap_energy / q, "eV")
show("Higher temperature", hot_temperature, "K")
show("p at higher temperature, fixed separation", hot_p)
show("Skewness at higher temperature", skew_law(hot_p))
show("Channel shot noise estimate, rms", shot_rms * 1e9, "nA", 3)
show("Rough gate leakage density", leak_density / 1e4, "A/cm2")
show("Gate tunnelling current", gate_leak * 1e9, "nA", 3)
show("Substrate doping", doping / 1e6, "cm^-3")
show("Oxide field", oxide_field / 1e8, "MV/cm", 3)
show("Inversion density / (2D state density kT)", degeneracy_ratio, "", 3)
show("Low-field drift / saturation velocity", velocity_ratio, "", 3)
print("success")
```

Output:

```
Channel width: 100 nm
Channel length: 50 nm
Oxide thickness: 2 nm
Mobility: 200 cm2/Vs
Gate overdrive: 0.3 V
Drain bias: 0.05 V
Temperature: 300 K
Mean high-current dwell: 2 ms
Mean low-current dwell: 8 ms
One-electron threshold shift: 1.8559 mV
High current: 9496.12 nA
Low current: 9432.03 nA
Current step: 64.087 nA
High-current probability p: 0.2
Mean current: 9444.85 nA
Current variance: 657.14 nA^2
Third central moment: 25269 nA^3
Ideal skewness: 1.5
Full kurtosis: 3.25
p recovered from skewness: 0.2
Sampled skewness, exponential dwells: 1.509
Sampled skewness, gamma shape 0.5 dwells: 1.5
Sampled skewness, uniform dwells: 1.498
Three traps, steps 1.0 0.4 0.7: skewness: 0.86422
Same occupations, steps 0.3 1.5 0.7: skewness: -0.25126
Nine identical traps: skewness: 0.5
Background noise, rms: 8 nA
Skewness with background noise: 1.3048
Apparent p if noise is ignored: 0.2268
Noisy skewness if step is 3 times larger: 1.476
Second-trap current step: 25 nA
Second-trap high-current probability: 0.75
Skewness with second trap, no noise: 1.1047
Apparent p if second trap is ignored: 0.25825
Two-trap kurtosis - skewness^2 - 1: 0.94436
Relaxation time: 1.6 ms
Fast filter cutoff: 10000 Hz
Fast-filter fractional skewness loss: 1.2246e-05
Slow filter cutoff: 100 Hz
Skewness after slow filter: 1.4148
Record duration: 20 s
Predicted standard error of skewness: 0.03953
Simulated standard error of skewness: 0.04167
Effective trap energy minus Fermi level: -0.035838 eV
Higher temperature: 358 K
p at higher temperature, fixed separation: 0.23836
Skewness at higher temperature: 1.2281
Channel shot noise estimate, rms: 0.219 nA
Rough gate leakage density: 1 A/cm2
Gate tunnelling current: 0.05 nA
Substrate doping: 1e+18 cm^-3
Oxide field: 3.13 MV/cm
Inversion density / (2D state density kT): 0.788
Low-field drift / saturation velocity: 0.2
success
```
